# Shifting the Sternheimer operator with the occupied projector: test program

```python
# Result under test: for a grid Hamiltonian H with N occupied orbitals,
#   A = H - e_n + alpha*P   (P = occupied projector, e_n = occupied level)
# is positive definite exactly for alpha > e_n - e_1, leaves the empty-space
# solution of the Sternheimer equation unchanged, and has condition number
#   max(e_max-e_n, alpha+e_N-e_n) / min(e_(N+1)-e_n, alpha+e_1-e_n).
# Hartree atomic units; orbitals are unit vectors in the Euclidean grid norm.
# Array index n starts at 0, so the highest occupied orbital is n = N-1.
import numpy as np

BOX = 20.0
DEPTH = 3.75
N = 3


def model(points):
    h = BOX / (points + 1)
    x = -BOX / 2 + h * np.arange(1, points + 1)
    v0 = -DEPTH / np.cosh(x / 2) ** 2
    off = np.full(points - 1, -0.5 / h**2)
    ham = np.diag(v0 + 1 / h**2) + np.diag(off, 1) + np.diag(off, -1)
    return h, x, v0, ham


def kappa_formula(e, nocc, n, alpha):
    top = max(e[-1] - e[n], alpha + e[nocc - 1] - e[n])
    bottom = min(e[nocc] - e[n], alpha + e[0] - e[n])
    return top / bottom


def is_positive_definite(matrix):
    try:
        np.linalg.cholesky(matrix)
        return True
    except np.linalg.LinAlgError:
        return False


def conjugate_gradient(matrix, rhs, start, max_steps, tol):
    sol = start.copy()
    res = rhs - matrix @ sol
    direction = res.copy()
    rr = res @ res
    lengths, ratios = [], []
    for _ in range(max_steps):
        image = matrix @ direction
        length = rr / (direction @ image)
        sol += length * direction
        res -= length * image
        rr_new = res @ res
        lengths.append(length)
        ratios.append(rr_new / rr)
        direction = res + ratios[-1] * direction
        rr = rr_new
        if np.sqrt(rr) <= tol * np.linalg.norm(rhs):
            break
    return sol, np.array(lengths), np.array(ratios)


h, x, v0, H = model(199)
e, U = np.linalg.eigh(H)
I = np.eye(len(x))
occ = U[:, :N]
P = occ @ occ.T
Q = I - P
V = np.exp(-(x - 1) ** 2)
width = e[N - 1] - e[0]
gap = e[N] - e[N - 1]
low_edge = width + gap
high_edge = e[-1] - e[N - 1]
top = N - 1


def shifted(n, alpha):
    return H - e[n] * I + alpha * P


# Positivity threshold located by bisection on Cholesky success
thresholds = []
for n in (1, 2):
    lo, hi = 0.0, 10.0
    assert is_positive_definite(shifted(n, hi))
    for _ in range(45):
        mid = (lo + hi) / 2
        if is_positive_definite(shifted(n, mid)):
            hi = mid
        else:
            lo = mid
    thresholds.append(hi)
    assert abs(hi - (e[n] - e[0])) < 1e-8

# An empty level below e_n cannot be lifted, however large the shift
holed = U[:, [0, 1, 3]]
holed_min = np.linalg.eigvalsh(H - e[3] * I + 1000 * holed @ holed.T)[0]
assert holed_min < -0.1

# Projected solution: shifted solves against sum over empty states and
# against the minimum-norm solution of the singular unshifted equation
responses = []
spread = 0.0
for n in range(N):
    raw = -V * U[:, n]
    rhs = Q @ raw
    sum_states = U[:, N:] @ ((U[:, N:].T @ raw) / (e[N:] - e[n]))
    unshifted = np.linalg.pinv(H - e[n] * I, rcond=1e-10, hermitian=True) @ rhs
    assert np.allclose(unshifted, sum_states, atol=1e-9)
    for alpha in (2.5, 4.0, 50.0, 1000.0):
        sol = np.linalg.solve(shifted(n, alpha), rhs)
        spread = max(spread, np.linalg.norm(sol - sum_states))
        free = np.linalg.solve(shifted(n, alpha), raw)
        assert np.allclose(Q @ free, sum_states, atol=1e-9)
        expected = (occ.T @ raw) / (e[:N] - e[n] + alpha)
        assert np.allclose(occ.T @ free, expected, atol=1e-9)
    responses.append(np.linalg.solve(shifted(n, 4.0), rhs))
assert spread < 1e-9

# Density and energy response against finite differences of full solutions
strength = 1e-3
energies, densities = [], []
for s in (-strength, 0.0, strength):
    es, us = np.linalg.eigh(H + s * np.diag(V))
    energies.append(2 * es[:N].sum())
    densities.append(2 * (us[:, :N] ** 2).sum(axis=1))
E2_fd = (energies[0] + energies[2] - 2 * energies[1]) / (2 * strength**2)
E2 = 2 * sum(U[:, n] @ (V * responses[n]) for n in range(N))
dn_fd = (densities[2] - densities[0]) / (2 * strength)
dn = 4 * sum(U[:, n] * responses[n] for n in range(N))
assert abs(E2 - E2_fd) < 1e-5
assert np.max(np.abs(dn - dn_fd)) < 1e-5

# Condition number from singular values against the formula
shifts = [2.1, low_edge, 4.0, 500.0]
for n in range(N):
    for alpha in shifts:
        measured = np.linalg.cond(shifted(n, alpha))
        assert np.isclose(measured, kappa_formula(e, N, n, alpha), rtol=1e-7)
kappa_top = [np.linalg.cond(shifted(top, a)) for a in shifts]
kappa_each = [np.linalg.cond(shifted(n, 4.0)) for n in range(N)]

# The least condition number occurs inside the window and only there
kappa_best = (e[-1] - e[top]) / (e[N] - e[top])
scan = list(np.linspace(2.1, 3.3, 7))
scan += [50.0, 150.0, high_edge - 1, high_edge + 1, 300.0]
for alpha in scan:
    k = np.linalg.cond(shifted(top, alpha))
    assert k > kappa_best * (1 - 1e-7)
    assert (k < kappa_best * (1 + 1e-6)) == (low_edge <= alpha <= high_edge)

# Relative error can reach condition number times relative residual
A4 = shifted(top, 4.0)
lam, vec = np.linalg.eigh(A4)
clean = np.linalg.solve(A4, vec[:, -1])
dirty = np.linalg.solve(A4, vec[:, -1] + 1e-3 * vec[:, 0])
amplification = np.linalg.norm(dirty - clean) / np.linalg.norm(clean) / 1e-3
assert np.isclose(amplification, kappa_top[2], rtol=1e-6)
rhs = -Q @ (V * U[:, top])
partial, _, _ = conjugate_gradient(A4, rhs, np.zeros(len(x)), 12, 0.0)
rel_res = np.linalg.norm(rhs - A4 @ partial) / np.linalg.norm(rhs)
rel_err = (np.linalg.norm(partial - responses[top])
           / np.linalg.norm(responses[top]))
assert rel_err <= kappa_top[2] * rel_res

# Conjugate gradients from a start contaminated by occupied orbitals
seed, kernel_part, steps = 1e-8, 0.5, 12
start = seed * U[:, 0] + kernel_part * U[:, top]
bare, lengths, ratios = conjugate_gradient(
    H - e[top] * I, rhs, start, steps, 0.0)
diag = 1 / lengths
diag[1:] += ratios[:-1] / lengths[:-1]
side = np.sqrt(ratios[:-1]) / lengths[:-1]
ritz = np.linalg.eigvalsh(np.diag(diag) + np.diag(side, 1) + np.diag(side, -1))
growth = (U[:, 0] @ bare) / seed
growth_ritz = np.prod(1 + width / ritz)
kept = U[:, top] @ bare
assert ritz[0] > 0 and growth > 1
assert np.isclose(growth, growth_ritz, rtol=1e-4)
assert abs(kept - kernel_part) < 1e-10
full, lengths4, _ = conjugate_gradient(A4, rhs, start, 2000, 1e-10)
left_over = np.linalg.norm(occ.T @ full)
assert left_over < 1e-9
assert np.linalg.norm(full - responses[top]) < 1e-9

# Largest grid level and growth of the condition number on finer grids
grid_rows = []
for points in (99, 199, 399):
    hg, xg, vg, Hg = model(points)
    eg, ug = np.linalg.eigh(Hg)
    upper = vg.max() + 2 / hg**2
    lower = vg.min() + 2 / hg**2 * np.cos(np.pi * hg / (2 * BOX)) ** 2
    assert lower <= eg[-1] <= upper
    Ag = Hg - eg[top] * np.eye(points) + 4.0 * ug[:, :N] @ ug[:, :N].T
    grid_rows.append((hg, eg[-1], np.linalg.cond(Ag)))
growth_h = [grid_rows[i + 1][2] / grid_rows[i][2] for i in (0, 1)]
assert all(abs(g - 4) < 0.3 for g in growth_h)

# Degenerate occupied pair: two-dimensional oscillator on a square grid
m = 12
h2 = 8.0 / (m + 1)
y = -4.0 + h2 * np.arange(1, m + 1)
one = (np.diag(1 / h2**2 + 0.5 * y**2)
       - 0.5 / h2**2 * (np.eye(m, k=1) + np.eye(m, k=-1)))
H2 = np.kron(one, np.eye(m)) + np.kron(np.eye(m), one)
e2, u2 = np.linalg.eigh(H2)
assert abs(e2[1] - e2[2]) < 1e-10 and e2[3] - e2[2] > 0.1
P2 = u2[:, :3] @ u2[:, :3].T
V2 = np.exp(-(np.repeat(y, m) - 1) ** 2 - (np.tile(y, m) - 0.5) ** 2)
rhs2 = -(np.eye(m * m) - P2) @ (V2 * u2[:, 1])
bare2 = H2 - e2[1] * np.eye(m * m)
A2 = bare2 + 3.0 * P2
ref2 = np.linalg.pinv(bare2, rcond=1e-10, hermitian=True) @ rhs2
assert np.allclose(np.linalg.solve(A2, rhs2), ref2, atol=1e-9)
assert np.isclose(np.linalg.cond(A2), kappa_formula(e2, 3, 1, 3.0), rtol=1e-7)

print(f"box length: {BOX:.1f} bohr")
print(f"well depth: {DEPTH:.2f} hartree")
print(f"grid spacing: {h:.3f} bohr, points: {len(x)}")
for i in range(N + 1):
    print(f"level {i + 1}: {e[i]:.5f} hartree")
print(f"largest grid level: {e[-1]:.4f} hartree")
print(f"occupied width W: {width:.5f} hartree")
print(f"gap G: {gap:.5f} hartree")
for n, value in zip((2, 3), thresholds):
    print(f"shift threshold by bisection, n={n}: {value:.5f} hartree")
print(f"window lower edge: {low_edge:.5f} hartree")
print(f"window upper edge: {high_edge:.4f} hartree")
print(f"twice the width: {2 * width:.5f} hartree")
for alpha, k in zip(shifts, kappa_top):
    print(f"condition number, n=3, shift {alpha:.5f} hartree: {k:.2f}")
for n, k in enumerate(kappa_each):
    print(f"condition number, n={n + 1}, shift 4 hartree: {k:.2f}")
print(f"smallest eigenvalue, n=3, shift 4: {lam[0]:.5f} hartree")
print(f"largest eigenvalue, n=3, shift 4: {lam[-1]:.4f} hartree")
for n in range(N):
    print(f"norm of projected response, n={n + 1}: "
          f"{np.linalg.norm(responses[n]):.6f}")
print(f"E2 from projected responses: {E2:.6f} hartree")
print(f"E2 from finite differences: {E2_fd:.6f} hartree")
print(f"CG start, part on orbital 1: {seed:.1e}")
print(f"CG start, part on orbital 3: {kernel_part:.2f}")
print(f"unshifted CG steps: {steps}")
print(f"unshifted growth on orbital 1: {growth:.2f}")
print(f"growth from Ritz values: {growth_ritz:.2f}")
print(f"smallest Ritz value: {ritz[0]:.4f} hartree")
print(f"unshifted part left on orbital 3: {kept:.6f}")
print(f"shifted CG steps to residual 1e-10: {len(lengths4)}")
print(f"shifted occupied part left: {left_over:.0e}")
for hg, emax, k in grid_rows:
    print(f"h={hg:.3f} bohr: top {emax:.3f} hartree, kappa(n=3) {k:.2f}")
print(f"kappa ratios on halving h: {growth_h[0]:.3f}, {growth_h[1]:.3f}")
print("checks complete")
```

Printed output:

```
box length: 20.0 bohr
well depth: 3.75 hartree
grid spacing: 0.100 bohr, points: 199
level 1: -3.12543 hartree
level 2: -2.00160 hartree
level 3: -1.12775 hartree
level 4: -0.50297 hartree
largest grid level: 199.8652 hartree
occupied width W: 1.99768 hartree
gap G: 0.62479 hartree
shift threshold by bisection, n=2: 1.12383 hartree
shift threshold by bisection, n=3: 1.99768 hartree
window lower edge: 2.62247 hartree
window upper edge: 200.9930 hartree
twice the width: 3.99536 hartree
condition number, n=3, shift 2.10000 hartree: 1964.37
condition number, n=3, shift 2.62247 hartree: 321.70
condition number, n=3, shift 4.00000 hartree: 321.70
condition number, n=3, shift 500.00000 hartree: 800.27
condition number, n=1, shift 4 hartree: 77.40
condition number, n=2, shift 4 hartree: 134.70
condition number, n=3, shift 4 hartree: 321.70
smallest eigenvalue, n=3, shift 4: 0.62479 hartree
largest eigenvalue, n=3, shift 4: 200.9930 hartree
norm of projected response, n=1: 0.048570
norm of projected response, n=2: 0.103760
norm of projected response, n=3: 0.188965
E2 from projected responses: -0.140598 hartree
E2 from finite differences: -0.140598 hartree
CG start, part on orbital 1: 1.0e-08
CG start, part on orbital 3: 0.50
unshifted CG steps: 12
unshifted growth on orbital 1: 34.18
growth from Ritz values: 34.18
smallest Ritz value: 0.7893 hartree
unshifted part left on orbital 3: 0.500000
shifted CG steps to residual 1e-10: 148
shifted occupied part left: 9e-15
h=0.200 bohr: top 49.865 hartree, kappa(n=3) 81.73
h=0.100 bohr: top 199.865 hartree, kappa(n=3) 321.70
h=0.050 bohr: top 799.865 hartree, kappa(n=3) 1281.69
kappa ratios on halving h: 3.936, 3.984
checks complete
```
